# Ground-Energy Shift of a Hard-Wall Nanowire with a Rippled Cross-Section: a numerical check

```python
# Result under test: a hard-wall wire with cross-section r < R + delta(theta)
# has ground energy E = E0*(1 - 2*mean(delta)/R) to first order in delta,
# where E0 = hbar^2 j^2/(2 m R^2), j = first zero of J0, and mean() is the
# average over the angle theta. All other harmonics enter at second order.
# Numerical side: Rayleigh-Ritz diagonalization in the rippled section, with
# r = R*s*rho(theta), 0 < s < 1. Reduced energies are in hbar^2/(2 m R^2).
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jv, jvp, jn_zeros, k0e, k1e

N_RADIAL, MAX_HARMONIC, N_THETA, N_S = 10, 15, 96, 24
theta = 2 * np.pi * np.arange(N_THETA) / N_THETA
nodes, node_weights = leg.leggauss(N_S)
s = (nodes + 1) / 2


def build_basis():
    """Tables of u, du/ds and (du/dtheta)/s at all quadrature points."""
    poly = leg.legvander(nodes, N_RADIAL - 1)
    dpoly = np.column_stack([2 * leg.Legendre.basis(k).deriv()(nodes)
                             if k > 0 else np.zeros(N_S)
                             for k in range(N_RADIAL)])
    col = s[:, None]
    f_round = (1 - col) * poly
    df_round = -poly + (1 - col) * dpoly
    f_wave = col * f_round
    df_wave = f_round + col * df_round
    values, radial, angular = [], [], []

    def add(f, df, f_over_s, ang, dang):
        for store, rad, a in ((values, f, ang), (radial, df, ang),
                              (angular, f_over_s, dang)):
            block = rad[:, None, :] * a[None, :, None]
            store.append(block.reshape(-1, N_RADIAL))

    add(f_round, df_round, f_round, np.ones(N_THETA), np.zeros(N_THETA))
    for m in range(1, MAX_HARMONIC + 1):
        c, d = np.cos(m * theta), np.sin(m * theta)
        add(f_wave, df_wave, f_round, c, -m * d)
        add(f_wave, df_wave, f_round, d, m * c)
    return np.hstack(values), np.hstack(radial), np.hstack(angular)


U, U_S, U_T = build_basis()
area_weight = np.repeat(node_weights / 2 * s, N_THETA) * 2 * np.pi / N_THETA
s_all = np.repeat(s, N_THETA)
cos_all = np.tile(np.cos(theta), N_S)[:, None]
sin_all = np.tile(np.sin(theta), N_S)[:, None]


def levels(rho, drho, count=1, mass_ratio=(1.0, 1.0), bend=0.0):
    """Lowest reduced energies; potential -bend*s^2 is added if bend != 0."""
    r = np.tile(rho, N_S)
    g = np.tile(drho / rho, N_S)[:, None]
    grad_r = U_S / r[:, None]
    grad_t = (U_T - g * U_S) / r[:, None]
    gx = grad_r * cos_all - grad_t * sin_all
    gy = grad_r * sin_all + grad_t * cos_all
    w = area_weight * r**2
    kinetic = (gx.T @ (gx * (w / mass_ratio[0])[:, None])
               + gy.T @ (gy * (w / mass_ratio[1])[:, None]))
    if bend != 0.0:
        kinetic = kinetic - bend * (U.T @ (U * (w * s_all**2)[:, None]))
    overlap = U.T @ (U * w[:, None])
    return eigh(kinetic, overlap, eigvals_only=True,
                subset_by_index=[0, count - 1])


def shape(mean, harmonics, scale=1.0):
    """rho and its derivative; harmonics maps n to (cos, sin) amplitudes."""
    rho, drho = np.full(N_THETA, 1 + scale * mean), np.zeros(N_THETA)
    for n, (a, b) in harmonics.items():
        c, d = np.cos(n * theta), np.sin(n * theta)
        rho = rho + scale * (a * c + b * d)
        drho = drho + scale * n * (b * c - a * d)
    return rho, drho


j = jn_zeros(0, 1)[0]
j1 = jn_zeros(1, 1)[0]
one, zero = np.ones(N_THETA), np.zeros(N_THETA)

# Solver checks on cases with known answers
disc = levels(one, zero)[0]
assert abs(disc / j**2 - 1) < 1e-8
off = 0.2
root = np.sqrt(1 - off**2 * np.sin(theta)**2)
moved = levels(off * np.cos(theta) + root,
               -off * np.sin(theta)
               - off**2 * np.sin(theta) * np.cos(theta) / root)[0]
assert abs(moved / j**2 - 1) < 1e-6
# Masses (1, 2) in the ellipse x^2 + 2 y^2 < 1 are equivalent to a plain disc
q = np.cos(theta)**2 + 2 * np.sin(theta)**2
ellipse = levels(q**-0.5, -np.sin(theta) * np.cos(theta) * q**-1.5,
                 mass_ratio=(1.0, 2.0))[0]
assert abs(ellipse / j**2 - 1) < 1e-5
# A steep parabola makes the wall irrelevant: energy 2*omega in two dimensions
omega = 20.0
assert abs(levels(one, zero, bend=-omega**2)[0] / (2 * omega) - 1) < 1e-4

# Example parameters (round model values)
R, mass = 4.0, 0.2                        # nm, free-electron masses
mean_nm = -0.10                           # nm
harm_nm = {2: (0.15, 0.0), 3: (0.08, 0.06), 5: (0.03, 0.04)}   # nm
mean = mean_nm / R
harm = {n: (a / R, b / R) for n, (a, b) in harm_nm.items()}
hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18         # eV nm^2


def unit_meV(radius):
    return 1e3 * hb2 / (mass * radius**2)


E0 = unit_meV(R) * j**2
first = -2 * mean * E0

# First-order slope, with and without the mean displacement
lam = 0.05


def relative(scale, average):
    return levels(*shape(average, harm, scale))[0] / disc


up, down = relative(lam, mean), relative(-lam, mean)
slope = (up - down) / (2 * lam)
up0, down0 = relative(lam, 0.0), relative(-lam, 0.0)
slope_free = (up0 - down0) / (2 * lam)
sampled_mean = np.mean(shape(mean, harm)[0] - 1)
assert abs(slope + 2 * sampled_mean) < 1e-5
assert abs(slope_free) < 1e-5

# Second-order coefficient from boundary matching with Bessel waves
factor = {n: 0.5 + j * jvp(n, j) / jv(n, j) for n in harm}
second = 3 * mean**2 + sum((a * a + b * b) * factor[n]
                           for n, (a, b) in harm.items())
curvature = (up + down - 2) / (2 * lam**2)
assert abs(curvature / second - 1) < 5e-3
# Off-centre circle: harmonic n=1 plus its mean -off^2/4 must cancel
assert abs((0.5 + j * jvp(1, j) / jv(1, j)) + 0.5) < 1e-10

# Full ripple, variational bound, and the ripple without its mean
rho, drho = shape(mean, harm)
full = levels(rho, drho, count=3)
E_full = unit_meV(R) * full[0]
E_free = unit_meV(R) * levels(*shape(0.0, harm))[0]
bound = E0 * (1 + np.mean((drho / rho)**2)) / np.mean(rho**2)
assert E_full < bound
assert abs(E_full - E0 - first - second * E0) < 0.2 * second * E0

# Contrast 1: the first excited doublet splits linearly with cos(2 theta)
amp = 0.01
pair = levels(*shape(0.0, {2: (amp, 0.0)}), count=3)
assert abs((pair[2] - pair[1]) / j1**2 - 2 * amp) < 1e-4
E1 = unit_meV(R) * j1**2
split_first = 2 * E1 * harm[2][0]
split_full = unit_meV(R) * (full[2] - full[1])

# Contrast 2: unequal in-plane masses
heavy = 0.9
ratio = (1.0, heavy / mass)
aniso0 = levels(one, zero, mass_ratio=ratio)[0]
plus = levels(*shape(0.0, {2: (amp, 0.0)}), mass_ratio=ratio)[0]
minus = levels(*shape(0.0, {2: (-amp, 0.0)}), mass_ratio=ratio)[0]
aniso_slope = (plus - minus) / (2 * amp * aniso0)
assert aniso_slope < -0.1
aniso_shift = aniso_slope * harm[2][0] * aniso0 * unit_meV(R)
aniso_mean = -2 * mean * aniso0 * unit_meV(R)

# Neglected effects, each as a changed energy and a changed linear shift
barrier, barrier_mass, alpha = 3.0, 0.4, 0.5     # eV, m0, 1/eV
eps_r, temperature = 12.0, 300.0


def finite_wall(radius, height=barrier):
    """Ground energy in meV with an infinitely thick barrier of given height."""
    def mismatch(E):
        k = np.sqrt(E * mass / hb2)
        kap = np.sqrt((height - E) * barrier_mass / hb2)
        return (k / mass * jv(1, k * radius) * k0e(kap * radius)
                - kap / barrier_mass * k1e(kap * radius) * jv(0, k * radius))
    return 1e3 * brentq(mismatch, 1e-9, unit_meV(radius) * j**2 / 1e3,
                        xtol=1e-14)


def nonparabolic(radius):
    """Solves E*(1 + alpha*E) = parabolic confinement energy; meV."""
    e = unit_meV(radius) * j**2 / 1e3
    return 1e3 * (np.sqrt(1 + 4 * alpha * e) - 1) / (2 * alpha)


def bending_meV(per_cm):
    """Centre-to-surface drop for uniform charge of given line density."""
    return 1e3 * const.e * per_cm * 100 / (4 * np.pi * eps_r * const.epsilon_0)


def bent(radius, per_cm):
    u = unit_meV(radius)
    return u * levels(one, zero, bend=bending_meV(per_cm) / u)[0]


def linear_shift(energy, h=0.01):
    return mean_nm * (energy(R + h) - energy(R - h)) / (2 * h)


assert abs(finite_wall(R, 1e8) / E0 - 1) < 1e-4
assert abs(linear_shift(lambda x: unit_meV(x) * j**2) / first - 1) < 1e-4
kT = 1e3 * const.k * temperature / const.e
population = 2 * np.exp(-(E1 - E0) / kT)

print(f"radius R = {R:.1f} nm; mass = {mass:.2f} m0")
print(f"first zero of J0, j = {j:.5f}; first zero of J1 = {j1:.5f}")
print(f"hbar^2/(2 m R^2) = {unit_meV(R):.3f} meV")
print(f"unperturbed ground energy E0 = {E0:.3f} meV")
print(f"mean displacement = {mean_nm:.2f} nm")
for n, (a, b) in harm_nm.items():
    print(f"harmonic n={n}: cos {a:.2f} nm, sin {b:.2f} nm, "
          f"amplitude {np.hypot(a, b):.2f} nm, factor {factor[n]:.4f}")
print(f"slope dE/E0 per unit ripple scale, solved = {slope:.6f}")
print(f"slope predicted, -2 mean/R = {-2 * mean:.6f}")
print(f"slope solved with mean removed = {slope_free:.2e}")
print(f"second-order coefficient: solved {curvature:.6f}, "
      f"formula {second:.6f}")
print(f"first-order shift = {first:.3f} meV = {first / 1e3:.6f} eV")
print(f"second-order shift, formula = {second * E0:.3f} meV")
print(f"first + second order shift = {first + second * E0:.3f} meV")
print(f"full shift, solved = {E_full - E0:.3f} meV")
print(f"full energy, solved = {E_full:.3f} meV; upper bound {bound:.3f} meV")
print(f"full shift with mean removed = {E_free - E0:.3f} meV")
print(f"first excited doublet energy = {E1:.3f} meV")
print(f"doublet splitting: first order {split_first:.3f} meV, "
      f"solved {split_full:.3f} meV")
print(f"masses {mass:.1f} (x) and {heavy:.1f} (y) m0: "
      f"circle energy {aniso0 * unit_meV(R):.3f} meV")
print(f"  linear shift from the cos(2 theta) part = {aniso_shift:.3f} meV")
print(f"  linear shift from the mean displacement = {aniso_mean:.3f} meV")
print(f"barrier {barrier:.1f} eV, barrier mass {barrier_mass:.1f} m0: "
      f"energy {finite_wall(R):.3f} meV")
print(f"  linear shift from the mean = {linear_shift(finite_wall):.3f} meV")
print(f"non-parabolicity {alpha:.1f} /eV: energy {nonparabolic(R):.3f} meV")
print(f"  linear shift from the mean = {linear_shift(nonparabolic):.3f} meV")
print(f"relative permittivity for band bending = {eps_r:.1f}")
for density in (1e6, 1e7):
    shift = linear_shift(lambda x: bent(x, density))
    print(f"line density {density:.0e} /cm: centre-to-surface drop "
          f"{bending_meV(density):.2f} meV")
    print(f"  energy from centre potential {bent(R, density):.3f} meV, "
          f"linear shift from the mean {shift:.3f} meV")
print(f"temperature {temperature:.0f} K: kT = {kT:.2f} meV; gap to doublet "
      f"= {E1 - E0:.2f} meV")
print(f"Boltzmann weight of doublet relative to ground = {population:.4f}")
print("finished without a failed check")
```

Output:

```
radius R = 4.0 nm; mass = 0.20 m0
first zero of J0, j = 2.40483; first zero of J1 = 3.83171
hbar^2/(2 m R^2) = 11.906 meV
unperturbed ground energy E0 = 68.856 meV
mean displacement = -0.10 nm
harmonic n=2: cos 0.15 nm, sin 0.00 nm, amplitude 0.15 nm, factor 1.3916
harmonic n=3: cos 0.08 nm, sin 0.06 nm, amplitude 0.10 nm, factor 2.7176
harmonic n=5: cos 0.03 nm, sin 0.04 nm, amplitude 0.05 nm, factor 5.0004
slope dE/E0 per unit ripple scale, solved = 0.050001
slope predicted, -2 mean/R = 0.050000
slope solved with mean removed = -3.20e-07
second-order coefficient: solved 0.006312, formula 0.006312
first-order shift = 3.443 meV = 0.003443 eV
second-order shift, formula = 0.435 meV
first + second order shift = 3.877 meV
full shift, solved = 3.905 meV
full energy, solved = 72.760 meV; upper bound 72.910 meV
full shift with mean removed = 0.297 meV
first excited doublet energy = 174.806 meV
doublet splitting: first order 13.110 meV, solved 13.831 meV
masses 0.2 (x) and 0.9 (y) m0: circle energy 41.424 meV
  linear shift from the cos(2 theta) part = -1.847 meV
  linear shift from the mean displacement = 2.071 meV
barrier 3.0 eV, barrier mass 0.4 m0: energy 57.873 meV
  linear shift from the mean = 2.649 meV
non-parabolicity 0.5 /eV: energy 66.636 meV
  linear shift from the mean = 3.228 meV
relative permittivity for band bending = 12.0
line density 1e+06 /cm: centre-to-surface drop 12.00 meV
  energy from centre potential 66.224 meV, linear shift from the mean 3.444 meV
line density 1e+07 /cm: centre-to-surface drop 120.00 meV
  energy from centre potential 41.106 meV, linear shift from the mean 3.526 meV
temperature 300 K: kT = 25.85 meV; gap to doublet = 105.95 meV
Boltzmann weight of doublet relative to ground = 0.0332
finished without a failed check
```
